# The Kinetic Energy Density Is Not Unique, but T_s Is: verification in Python

```python
"""Kinetic energy densities are not unique (atomic units).

Result under test:
  t_plus = 1/2 sum f_i |grad phi_i|^2,  t_lap = -1/2 sum f_i phi_i lap(phi_i)
  t_plus - t_lap = lap(n)/4, with equal integrals over all space.
Pointwise bounds and fits depend on the choice; T_s and dT_s/dn do not.
Symbols: n density, t_TF Thomas-Fermi density, t_W = |grad n|^2/(8 n),
  s, q reduced gradient and reduced Laplacian, F = t/t_TF.
Model: 10 noninteracting electrons in -Z/r (shells 1 and 2 filled).
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants

Z = 10
KF2 = (3 * np.pi**2) ** (2 / 3)

# ---------- radial expressions of the model atom ----------
r = sp.symbols("r", positive=True)
R1s = 2 * sp.sqrt(Z**3) * sp.exp(-Z * r)
R2s = sp.sqrt(sp.Rational(Z**3, 2)) * (1 - Z * r / 2) * sp.exp(-Z * r / 2)
R2p = sp.sqrt(sp.Rational(Z**5, 24)) * r * sp.exp(-Z * r / 2)
shell1 = 2 * R1s**2 / (4 * sp.pi)
shell2 = (2 * R2s**2 + 6 * R2p**2) / (4 * sp.pi)
n_expr = shell1 + shell2
tp_expr = (2 * R1s.diff(r)**2 + 2 * R2s.diff(r)**2
           + 6 * (R2p.diff(r)**2 + 2 * (R2p / r)**2)) / (8 * sp.pi)
# Laplacian form from the Schroedinger equation: (eps_i - v) n_i
tl_expr = ((-sp.Rational(Z**2, 2) + Z / r) * shell1
           + (-sp.Rational(Z**2, 8) + Z / r) * shell2)
dn_expr = n_expr.diff(r)
lap_expr = dn_expr.diff(r) + 2 * dn_expr / r
s2_expr = dn_expr**2 / (4 * KF2 * n_expr**sp.Rational(8, 3))
div_expr = (r**2 * s2_expr * dn_expr).diff(r) / r**2


def numeric(expression):
    return sp.lambdify(r, expression, "numpy")


dens, t_plus, t_lap = numeric(n_expr), numeric(tp_expr), numeric(tl_expr)
dn, lap_n, other_div = numeric(dn_expr), numeric(lap_expr), numeric(div_expr)


def t_tf(x):
    return 0.3 * KF2 * dens(x) ** (5 / 3)


def t_w(x):
    return dn(x) ** 2 / (8 * dens(x))


def radial_grid(edges, order=200):
    x, w = np.polynomial.legendre.leggauss(order)
    points, weights = [], []
    for lo, hi in zip(edges[:-1], edges[1:]):
        p = 0.5 * (hi - lo) * x + 0.5 * (hi + lo)
        points.append(p)
        weights.append(0.5 * (hi - lo) * w * 4 * np.pi * p**2)
    return np.concatenate(points), np.concatenate(weights)


# ---------- identity by Cartesian finite differences ----------
def orbitals(p):
    d = np.linalg.norm(p)
    a = np.sqrt(Z**3 / np.pi) * np.exp(-Z * d)
    b = np.sqrt(Z**3 / (8 * np.pi)) * (1 - Z * d / 2) * np.exp(-Z * d / 2)
    c = np.sqrt(Z**5 / (32 * np.pi)) * p * np.exp(-Z * d / 2)
    return np.array([a, b, c[0], c[1], c[2]])


h = 3e-4
identity_error = 0.0
for point in ([0.1, 0.2, -0.15], [0.3, -0.1, 0.4], [-0.05, 0.08, 0.06]):
    p = np.array(point)
    mid = orbitals(p)
    plus_fd = lap_fd = lap_density = 0.0
    for e in np.eye(3):
        up, down = orbitals(p + h * e), orbitals(p - h * e)
        plus_fd += np.sum(((up - down) / (2 * h)) ** 2)
        lap_fd -= np.sum(mid * (up - 2 * mid + down)) / h**2
        lap_density += 2 * np.sum(up**2 - 2 * mid**2 + down**2) / h**2
    d = np.linalg.norm(p)
    scale = plus_fd
    # finite-difference error is of relative order (2 Z h)^2
    assert abs(plus_fd - t_plus(d)) < 1e-4 * scale
    assert abs(lap_fd - t_lap(d)) < 1e-4 * scale
    assert abs(lap_density - lap_n(d)) < 4e-4 * scale
    miss = abs(t_plus(d) - t_lap(d) - lap_density / 4) / scale
    identity_error = max(identity_error, miss)
assert identity_error < 1e-4

# ---------- integrals over all space and over a sphere ----------
x, w = radial_grid([0, 0.5, 3, 12])
N = w @ dens(x)
T_plus, T_lap = w @ t_plus(x), w @ t_lap(x)
T_TF, T_W = w @ t_tf(x), w @ t_w(x)
assert abs(N - 10) < 1e-9
assert abs(T_plus - 2 * Z**2) < 1e-7 and abs(T_lap - 2 * Z**2) < 1e-7
assert T_plus > T_W
other_integral = w @ other_div(x)
other_size = w @ np.abs(other_div(x))
assert other_size > 1 and abs(other_integral) < 1e-7 * other_size

R_sphere = 0.5
xs, ws = radial_grid([0, R_sphere])
N_in = ws @ dens(xs)
Tp_in, Tl_in = ws @ t_plus(xs), ws @ t_lap(xs)
flux_term = np.pi * R_sphere**2 * dn(R_sphere)
assert abs(Tp_in - Tl_in - flux_term) < 1e-7 and abs(flux_term) > 0.1

# ---------- pointwise bounds ----------
step = 1e-4
fine = (np.arange(60000) + 0.5) * step
electrons = 4 * np.pi * fine**2 * dens(fine) * step
tp, tl, tw, tf = t_plus(fine), t_lap(fine), t_w(fine), t_tf(fine)
q_fine = lap_n(fine) / (4 * KF2 * dens(fine) ** (5 / 3))
s2_fine = dn(fine) ** 2 / (4 * KF2 * dens(fine) ** (8 / 3))
assert np.all(tp - tw >= -1e-11 * tp)
assert np.allclose(tw / tf, 5 * s2_fine / 3, rtol=1e-10)
assert np.allclose(tp / tf, tl / tf + 10 * q_fine / 3, rtol=1e-7)
bound_gap = tl / tf - 5 * s2_fine / 3 + 10 * q_fine / 3
assert np.all(bound_gap >= -1e-8 * tp / tf)
share_below_w = electrons[tl < tw].sum() / N
share_negative = electrons[tl < 0].sum() / N
assert share_below_w > share_negative > 0.001
change = np.nonzero(np.diff(np.sign(tl - tw)))[0]
crossings = [brentq(lambda y: t_lap(y) - t_w(y), fine[i], fine[i + 1])
             for i in change]
r_zero = brentq(t_lap, 0.5, 2.0)
assert np.all(tl[fine > r_zero] < 0)

# ---------- least-squares fits, volume weight ----------
tp, tl, tw, tf = t_plus(x), t_lap(x), t_w(x), t_tf(x)
root_w = np.sqrt(w)


def fit(target, columns):
    matrix = np.column_stack([root_w * c for c in columns])
    return np.linalg.lstsq(matrix, root_w * (target - tf), rcond=None)[0]


mu_p, mu_l = fit(tp, [tw])[0], fit(tl, [tw])[0]
mu_int = (2 * Z**2 - T_TF) / T_W
joint_p = fit(tp, [tw, lap_n(x) / 4])
joint_l = fit(tl, [tw, lap_n(x) / 4])
E_p, E_l = T_TF + mu_p * T_W, T_TF + mu_l * T_W
E_joint = T_TF + joint_p[0] * T_W
assert abs(mu_p - mu_l) > 0.5
assert abs(joint_p[0] - joint_l[0]) < 1e-8
assert abs(joint_p[1] - joint_l[1] - 1) < 1e-8

# ---------- functional derivatives (jet variables n, n', n'', ...) ----------
jet = sp.symbols("n0:7", positive=True)


def total(f):
    return f.diff(r) + sum(jet[i + 1] * f.diff(jet[i]) for i in range(6))


def euler(f):
    lagr = r**2 * f
    return (lagr.diff(jet[0]) - total(lagr.diff(jet[1]))
            + total(total(lagr.diff(jet[2])))) / r**2


w_density = jet[1] ** 2 / (8 * jet[0])
w_shifted = w_density - (jet[2] + 2 * jet[1] / r) / 4
one = Z**3 / sp.pi * sp.exp(-2 * Z * r)
values = [(jet[i], one.diff(r, i)) for i in range(7)]
for f in (w_density, w_shifted):
    potential = euler(f).subs(values)
    assert sp.simplify(potential - (-sp.Rational(Z**2, 2) + Z / r)) == 0
flux = r**2 * jet[1] ** 3 / jet[0] ** sp.Rational(8, 3)
assert sp.simplify(sp.expand(euler(total(flux) / r**2))) == 0

# densities n^(5/3) s^(2m) have linearly independent derivatives
rng = np.random.default_rng(3)
samples = rng.uniform(0.5, 1.5, size=(8, 4))
columns = []
for m in range(3):
    f = jet[0] ** sp.Rational(5, 3) * (jet[1]**2 / jet[0]**sp.Rational(8, 3))**m
    g = sp.lambdify((r, jet[0], jet[1], jet[2]), euler(f), "numpy")
    col = np.array([float(g(*row)) for row in samples])
    columns.append(col / np.linalg.norm(col))
singular = np.linalg.svd(np.column_stack(columns), compute_uv=False)
assert singular[-1] > 1e-4

# ---------- gradient coefficients from the uniform gas, k_F = 1 ----------
k = 0.1


def principal(f):
    return quad(f, -1, 1, weight="cauchy", wvar=-k / 2,
                epsabs=1e-13, epsrel=1e-12)[0]


def disc(p):
    return 1 - p * p


resp_n = principal(disc)
resp_plus = principal(
    lambda p: 0.5 * ((p * p + p * k) * disc(p) + disc(p) ** 2 / 2))
resp_lap = principal(
    lambda p: 0.5 * ((p * p + p * k + k * k / 2) * disc(p) + disc(p)**2 / 2))
c_plus = (0.5 - resp_plus / resp_n) / k**2
c_lap = (0.5 - resp_lap / resp_n) / k**2
chi = -resp_n / (2 * np.pi**2 * k)
n0 = 1 / (3 * np.pi**2)
w_share = (-1 / chi - np.pi**2) * 4 * n0 / k**2
# remaining deviation is of order k^2
assert abs(c_plus - 1 / 6) < 1e-3
assert abs(c_lap + 1 / 12) < 1e-3
assert abs(w_share - 1 / 9) < 1e-3

# ---------- output ----------
eV = physical_constants["Hartree energy in eV"][0]
print(f"Nuclear charge Z = {Z}, electrons = {N:.6f}")
print(f"T from t_plus = {T_plus:.6f} hartree")
print(f"T from t_lap  = {T_lap:.6f} hartree")
print(f"T converted   = {T_plus * eV:.2f} eV")
print(f"T_TF = {T_TF:.4f} hartree, T_W = {T_W:.4f} hartree")
print(f"Largest relative error of the identity = {identity_error:.1e}")
print("Table: r/bohr, n/bohr^-3, s, q, F_plus, F_lap, 5s^2/3")
for rad in (0.05, 0.1, 0.2, 0.4, 0.8, 1.2):
    nn = dens(rad)
    s = abs(dn(rad)) / (2 * np.sqrt(KF2) * nn ** (4 / 3))
    q = lap_n(rad) / (4 * KF2 * nn ** (5 / 3))
    print(f"{rad:5.2f} {nn:11.5f} {s:8.4f} {q:9.4f} "
          f"{t_plus(rad) / t_tf(rad):9.4f} {t_lap(rad) / t_tf(rad):9.4f} "
          f"{5 * s * s / 3:9.4f}")
print(f"t_lap < 0 beyond r = {r_zero:.4f} bohr")
print(f"Share of electrons where t_lap < 0   = {100 * share_negative:.2f} %")
print(f"Share of electrons where t_lap < t_W = {100 * share_below_w:.2f} %")
print("Radii where t_lap = t_W (bohr):",
      ", ".join(f"{c:.4f}" for c in crossings))
print(f"Sphere radius = {R_sphere} bohr, electrons inside = {N_in:.4f}")
print(f"Energy inside from t_plus = {Tp_in:.4f} hartree")
print(f"Energy inside from t_lap  = {Tl_in:.4f} hartree")
print(f"Surface term pi R^2 n'(R) = {flux_term:.4f} hartree")
print(f"Integral of div(s^2 grad n) = {other_integral:.1e} hartree")
print(f"Integral of its modulus     = {other_size:.3f} hartree")
print(f"mu fitted to t_plus = {mu_p:.4f}, energy = {E_p:.3f} hartree")
print(f"mu fitted to t_lap  = {mu_l:.4f}, energy = {E_l:.3f} hartree")
print(f"mu from integrated energy = {mu_int:.4f}")
print(f"Joint fit to t_plus: mu = {joint_p[0]:.4f}, nu = {joint_p[1]:.4f}")
print(f"Joint fit to t_lap:  mu = {joint_l[0]:.4f}, nu = {joint_l[1]:.4f}")
print(f"Energy of both joint fits = {E_joint:.3f} hartree")
print(f"Uniform gas, k/k_F = {k}")
print(f"Laplacian coefficient, t_plus = {c_plus:.5f} (1/6 = {1/6:.5f})")
print(f"Laplacian coefficient, t_lap = {c_lap:.5f} (-1/12 = {-1/12:.5f})")
print(f"Weizsaecker share = {w_share:.5f} (1/9 = {1/9:.5f})")
print("finished without a failed check")
```

Printed output:

```
Nuclear charge Z = 10, electrons = 10.000000
T from t_plus = 200.000000 hartree
T from t_lap  = 200.000000 hartree
T converted   = 5442.28 eV
T_TF = 188.8551 hartree, T_W = 106.8016 hartree
Largest relative error of the identity = 1.1e-05
Table: r/bohr, n/bohr^-3, s, q, F_plus, F_lap, 5s^2/3
 0.05   264.36569   0.4979   -0.2464    0.4831    1.3045    0.4132
 0.10   100.79458   0.6441    0.0175    0.9500    0.8916    0.6915
 0.20    22.42974   0.5958    0.3415    1.9267    0.7885    0.5917
 0.40     7.50112   0.3679   -0.0742    0.7916    1.0391    0.2255
 0.80     0.66745   1.3318    1.0272    3.4222   -0.0018    2.9561
 1.20     0.02983   4.2718   14.0997   31.9098  -15.0892   30.4134
t_lap < 0 beyond r = 0.7997 bohr
Share of electrons where t_lap < 0   = 9.70 %
Share of electrons where t_lap < t_W = 34.71 %
Radii where t_lap = t_W (bohr): 0.1248, 0.1769, 0.5829
Sphere radius = 0.5 bohr, electrons inside = 6.0494
Energy inside from t_plus = 171.4658 hartree
Energy inside from t_lap  = 190.8703 hartree
Surface term pi R^2 n'(R) = -19.4045 hartree
Integral of div(s^2 grad n) = -1.5e-11 hartree
Integral of its modulus     = 366.422 hartree
mu fitted to t_plus = -0.9593, energy = 86.399 hartree
mu fitted to t_lap  = 1.3417, energy = 332.148 hartree
mu from integrated energy = 0.1044
Joint fit to t_plus: mu = -0.6134, nu = 0.1503
Joint fit to t_lap:  mu = -0.6134, nu = -0.8497
Energy of both joint fits = 123.344 hartree
Uniform gas, k/k_F = 0.1
Laplacian coefficient, t_plus = 0.16664 (1/6 = 0.16667)
Laplacian coefficient, t_lap = -0.08336 (-1/12 = -0.08333)
Weizsaecker share = 0.11126 (1/9 = 0.11111)
finished without a failed check
```
